**Tethered harmonic chain: cubic heat conductance at low temperature**

The program treats an infinite chain of masses $m$ and springs $k$ with one mass tied to a fixed substrate by a spring $k_0$. Its conductance tends to $G_3=(4\pi^4/15)(k_B^2T/h)(T/T_c)^2$ as $T\to0$, where $T_c=\hbar k_0/(2k_B\sqrt{km})$, while the free chain has $G_0=\pi^2k_B^2T/(3h)$. The program asserts that the transmission formula agrees with recursive decimation of the leads and with wave matching. It also asserts that the Landauer conductance agrees within 0.5% with the quantum time evolution of an 801-mass chain whose left half is initially warmed; for one case the output shows 0.022763 against 0.022764 in reduced units. Further assertions cover the thermal integrals, the two-sided bound on $G$ for three tether strengths, the loss $k_B\omega_c/4$ in the linear window, with $\omega_c=k_BT_c/\hbar$, and the survival of the linear law for a pure mass defect. For $m=14$ u, $k=400$ N/m and $k_0=10$ N/m the output gives $T_c=12.5$ K and a local exponent that falls from 3.00 at 0.1 K to 1.06 at 100 K. It also estimates effects outside the model: free twist, transverse waves on a stretched chain without bending stiffness, heat leaking into the substrate, and softening of the tether by the atom's motion. The transverse estimate, 1% of the longitudinal conductance per channel at 0.3 K and 1% stretch, doesn't carry over to a chain that resists bending: if such a chain is unstretched, each transverse channel carries about $G_0/2$ at low temperature, which is linear in $T$. The last length printed is the wavelength at the peak of the heat spectrum, 696 nm at 0.3 K.

## Check in Python

```python
"""Heat conductance of a harmonic chain with one mass tethered to a fixed wall.

Result under test: without tether G = pi^2 kB^2 T/(3h) at low temperature T;
with a tether G -> (4 pi^4/15)(kB^2 T/h)(T/Tc)^2, where
Tc = hbar*wc/kB, wc = k0/(2 sqrt(k m)), k = chain spring, m = mass,
k0 = tether spring. The cubic law is also an upper bound at every T.
Reduced units in the functions: k = m = hbar = kB = 1, so the band top is 2,
wc = tether/2, theta = reduced temperature, w = reduced frequency.
SI conductance = kB*sqrt(k/m) * reduced conductance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar

pi = np.pi


def thermal_weight(x):
    """x^2 e^x/(e^x-1)^2 written without overflow."""
    return (x / (2 * np.sinh(x / 2)))**2


def transmission(w, tether, extra_mass=0.0):
    """Derived formula; extra_mass is an optional mass defect at site 0."""
    gamma_squared = 4 * w**2 * (1 - w**2 / 4)
    defect = tether - extra_mass * w**2
    return gamma_squared / (gamma_squared + defect**2)


def conductance(theta, tether, extra_mass=0.0):
    """Landauer integral in reduced units."""
    top = min(2 / theta, 60.0)
    corner = tether / (2 * theta)
    marks = sorted({0.0, top} | {p for p in (corner, 10 * corner, 1.0, 10.0)
                                 if 0 < p < top})
    total = 0.0
    for low, high in zip(marks[:-1], marks[1:]):
        total += quad(lambda x: thermal_weight(x)
                      * transmission(theta * x, tether, extra_mass),
                      low, high, epsabs=0, epsrel=1e-10, limit=300)[0]
    return theta * total / (2 * pi)


def exponent(theta, tether, extra_mass=0.0):
    step = 0.01
    up = conductance(theta * np.exp(step), tether, extra_mass)
    down = conductance(theta * np.exp(-step), tether, extra_mass)
    return np.log(up / down) / (2 * step)


def linear_law(theta):
    return pi * theta / 6


def cubic_law(theta, tether):
    return 2 * pi**3 * theta**3 / (15 * (tether / 2)**2)


def decimated_surface(w):
    """Surface Green function of a half-chain by recursive decimation."""
    z = w**2 + 1e-7j
    surface, bulk, hop = 2 + 0j, 2 + 0j, -1 + 0j
    for _ in range(60):
        g = 1 / (z - bulk)
        surface += hop**2 * g
        bulk += 2 * hop**2 * g
        hop = hop**2 * g
        if abs(hop) < 1e-15:
            break
    return 1 / (z - surface)


def wave_matching(w, onsite):
    """Reflection and transmission amplitudes; onsite may be complex."""
    phase = np.exp(1j * np.arccos(1 - w**2 / 2))
    matrix = np.array([[-1, 1], [-phase, 2 + onsite - w**2 - phase]])
    return np.linalg.solve(matrix, np.array([1, 1 / phase]))


# Transmission: decimation and wave matching against the formula
for w in (0.1, 0.37, 1.1, 1.8):
    sigma = decimated_surface(w)
    q = 2 * np.arcsin(w / 2)
    assert abs(sigma + np.exp(1j * q)) < 1e-4
    for tether, extra in ((0.025, 0), (0.5, 0), (3.0, 0), (0.0, 1.0)):
        onsite = tether - extra * w**2
        green = 1 / (w**2 - 2 - onsite - 2 * sigma)
        caroli = (2 * sigma.imag)**2 * abs(green)**2
        formula = transmission(w, tether, extra)
        assert abs(caroli - formula) < 2e-4
        r, t = wave_matching(w, onsite)
        assert abs(abs(t)**2 - formula) < 1e-11
        assert abs(abs(r)**2 + abs(t)**2 - 1) < 1e-11


def site_fluctuation(theta, tether):
    """<u0^2> of the infinite chain, sum over imaginary frequencies."""
    nu = 2 * pi * theta * np.arange(1, 1000001)
    return theta * (1 / tether
                    + 2 * np.sum(1 / (tether + nu * np.sqrt(nu**2 + 4))))


def evolved_chain(theta, tether, n=400):
    """dJ/dT_left from quantum evolution of a finite chain, and <u0^2>.

    The left half starts in its own thermal state; J is measured on the
    far side of the tethered mass before echoes from the ends return."""
    size = 2 * n + 1
    stiffness = 2 * np.eye(size) - np.eye(size, k=1) - np.eye(size, k=-1)
    stiffness[n, n] += tether
    squares, modes = eigh(stiffness)
    freq = np.sqrt(squares)
    left_squares, left_modes = eigh(stiffness[:n, :n])
    left_freq = np.sqrt(left_squares)
    occupation_slope = thermal_weight(left_freq / theta) / left_freq
    cov_u = (left_modes * (occupation_slope / left_freq)) @ left_modes.T
    cov_p = (left_modes * (occupation_slope * left_freq)) @ left_modes.T
    rows, left = modes[n:n + 2], modes[:n].T
    currents = []
    for time in np.linspace(150, 350, 241):
        cosine = (rows * np.cos(freq * time)) @ left
        sine = (rows * (np.sin(freq * time) / freq)) @ left
        slope = (rows * (-freq * np.sin(freq * time))) @ left
        uv = cosine @ cov_u @ slope.T + sine @ cov_p @ cosine.T
        currents.append(0.5 * (uv[0, 0] + uv[0, 1] - uv[1, 0] - uv[1, 1]))
    fluctuation = np.sum(modes[n]**2 / (2 * freq * np.tanh(freq / (2 * theta))))
    return np.mean(currents), fluctuation


# Landauer conductance against real-time evolution
evolution_results = []
for theta, tether in ((0.05, 1.0), (0.1, 0.4)):
    evolved, fluctuation = evolved_chain(theta, tether)
    landauer = conductance(theta, tether)
    evolution_results.append((theta, tether, evolved, landauer))
    assert abs(evolved / landauer - 1) < 5e-3
    # fixed far ends stiffen the finite chain by about 2/400
    assert abs(fluctuation / site_fluctuation(theta, tether) - 1) < 1e-2

# Thermal moments
moments = [quad(lambda x: x**p * thermal_weight(x), 0, 100,
                epsabs=0, epsrel=1e-11, limit=300)[0] for p in (0, 2, 4)]
for value, closed in zip(moments, (pi**2 / 3, 4 * pi**4 / 15,
                                   16 * pi**6 / 21)):
    assert abs(value / closed - 1) < 1e-9

# Two-sided bound, next-order coefficient and cubic exponent
for tether in (0.025, 0.5, 3.0):
    wc = tether / 2
    coefficient = 20 * pi**2 / 7 * (1 / wc**2 + 1 / 4)
    for fraction in (0.003, 0.03, 0.1, 0.3, 1.0):
        theta = fraction * wc
        ratio = conductance(theta, tether) / cubic_law(theta, tether)
        assert 1 - coefficient * theta**2 - 1e-9 <= ratio <= 1 + 1e-9
    theta = 0.003 * wc
    loss = 1 - conductance(theta, tether) / cubic_law(theta, tether)
    assert abs(loss / (coefficient * theta**2) - 1) < 3e-3
    assert abs(exponent(0.01 * wc, tether) - 3) < 0.02

# Linear law: no tether, mass defect only, and window above a weak tether
assert abs(conductance(0.01, 0.0) / linear_law(0.01) - 1) < 1e-8
mass_defect_ratio = conductance(0.01, 0.0, 1.0) / linear_law(0.01)
assert 0.999 < mass_defect_ratio < 1
assert abs(exponent(0.01, 0.0, 1.0) - 1) < 0.01
deficit = conductance(0.05, 0.0) - conductance(0.05, 0.002)
assert abs(deficit / (0.001 / 4) - 1) < 0.02
assert abs(exponent(0.05, 0.002) - 1) < 0.02

# Worked example: rough values for an extended polyethylene chain
mass = 14 * const.atomic_mass
spring, tether_spring = 400.0, 10.0
spacing = 0.127e-9
kB, hbar, h = const.k, const.hbar, const.h
rate = np.sqrt(spring / mass)
kelvin = hbar * rate / kB
tether = tether_spring / spring
impedance = np.sqrt(spring * mass)
wc_si = tether_spring / (2 * impedance)
Tc = hbar * wc_si / kB
speed = spacing * rate
to_pw = kB * rate * 1e12
crossing = np.sqrt(5) / (2 * pi) * Tc
assert abs(cubic_law(crossing / kelvin, tether)
           / linear_law(crossing / kelvin) - 1) < 1e-10
T_two = brentq(lambda T: exponent(T / kelvin, tether) - 2, 0.05 * Tc, 3 * Tc)

print(f"mass {mass/const.atomic_mass:.1f} u = {mass:.4e} kg")
print(f"chain spring {spring:.0f} N/m, tether {tether_spring:.0f} N/m")
print(f"spacing {spacing*1e9:.3f} nm, sound speed {speed/1e3:.2f} km/s")
print(f"lead impedance Z {impedance:.4e} kg/s")
print(f"band top {2*rate:.4e} rad/s = {2*kelvin:.0f} K")
print(f"corner frequency wc {wc_si:.4e} rad/s, Tc {Tc:.3f} K")
print(f"cubic and linear laws cross at {crossing:.3f} K")
print(f"local exponent equals 2 at {T_two:.3f} K")
print("T(K)  G(pW/K)  G0(pW/K)  cubic law(pW/K)  G/G0  exponent")
for T in (0.1, 0.3, 1.0, 3.0, 10.0, 30.0, 100.0):
    th = T / kelvin
    G = conductance(th, tether) * to_pw
    G0 = pi**2 * kB**2 * T / (3 * h) * 1e12
    G3 = 4 * pi**4 / 15 * kB**2 * T / h * (T / Tc)**2 * 1e12
    assert G <= G3 * (1 + 1e-9)
    print(f"{T:5.1f} {G:.4e} {G0:.4e} {G3:.4e} {G/G0:.5f} "
          f"{exponent(th, tether):.3f}")

# Sizes of neglected effects
cold, warm = 0.3, 100.0
G_cold = conductance(cold / kelvin, tether) * to_pw
G0_cold = linear_law(cold / kelvin) * to_pw
bound_loss = 20 * pi**2 / 7 * (cold / kelvin)**2 * (4 / tether**2 + 1 / 4)
print(f"largest possible shortfall from cubic law at {cold} K: "
      f"{100*bound_loss:.2f} %")
print(f"free twist channel / tethered channel at {cold} K: "
      f"{G0_cold/G_cold:.1f}")

stretch = 0.01
side_spring = stretch * spring
side_rate = np.sqrt(side_spring / mass)
G_side = (kB * side_rate * 1e12
          * conductance(cold * kB / (hbar * side_rate),
                        tether_spring / side_spring))
print(f"stretch {100*stretch:.0f} %, transverse spring {side_spring:.1f} N/m")
print(f"transverse channel, no bending stiffness / longitudinal at {cold} K: "
      f"{G_side/G_cold:.4f}")

density, shear_speed = 2200.0, 3700.0
drag = tether_spring**2 / (2 * pi * density * shear_speed**3)
# surface response per frequency as a sum over outgoing plane waves
probe = 1e11
wave = probe / shear_speed
plane_sum = quad(lambda s: s / np.sqrt(1 - s**2), 0, 1)[0]
response = wave * plane_sum / (2 * pi * density * shear_speed**2)
assert abs(tether_spring**2 * response / probe / drag - 1) < 1e-6
leak = drag / impedance
r, t = wave_matching(0.001, tether - 0.001j * leak)
absorbed = 1 - abs(r)**2 - abs(t)**2
assert abs(absorbed / abs(t)**2 / leak - 1) < 1e-3
print(f"substrate density {density:.0f} kg/m3, "
      f"shear speed {shear_speed/1e3:.1f} km/s")
print(f"substrate drag {drag:.3e} kg/s")
print(f"heat leaked to substrate / heat passed on: {leak:.4f}")

period = 0.25e-9
print(f"period of contact potential {period*1e9:.2f} nm")
for T in (cold, warm):
    u2 = hbar / impedance * site_fluctuation(T / kelvin, tether)
    softened = np.exp(-(2 * pi / period)**2 * u2 / 2)
    print(f"at {T} K: rms motion {np.sqrt(u2)*1e12:.2f} pm, "
          f"tether softened by {100*(1-softened):.2f} %")

peak = minimize_scalar(lambda x: -x**2 * thermal_weight(x),
                       bounds=(1, 8), method="bounded").x
print(f"cubic regime: heat peaks at hbar*w/(kB*T) = {peak:.3f}")
print(f"wavelength there at {cold} K: "
      f"{h*speed/(peak*kB*cold)*1e9:.0f} nm")
print("Checks in reduced units (k = m = hbar = kB = 1):")
for theta, tied, evolved, landauer in evolution_results:
    print(f"T {theta}, tether {tied}: evolved G {evolved:.6f}, "
          f"Landauer G {landauer:.6f}")
print(f"mass defect (doubled mass), T 0.01: G/G0 {mass_defect_ratio:.5f}")
print("verified")
```

Output:

```
mass 14.0 u = 2.3248e-26 kg
chain spring 400 N/m, tether 10 N/m
spacing 0.127 nm, sound speed 16.66 km/s
lead impedance Z 3.0494e-12 kg/s
band top 2.6234e+14 rad/s = 2004 K
corner frequency wc 1.6397e+12 rad/s, Tc 12.524 K
cubic and linear laws cross at 4.457 K
local exponent equals 2 at 3.851 K
T(K)  G(pW/K)  G0(pW/K)  cubic law(pW/K)  G/G0  exponent
  0.1 4.7557e-05 9.4643e-02 4.7642e-05 0.00050 2.996
  0.3 1.2661e-03 2.8393e-01 1.2863e-03 0.00446 2.969
  1.0 4.1094e-02 9.4643e-01 4.7642e-02 0.04342 2.750
  3.0 6.2645e-01 2.8393e+00 1.2863e+00 0.22063 2.158
 10.0 5.4904e+00 9.4643e+00 4.7642e+01 0.58012 1.496
 30.0 2.3410e+01 2.8393e+01 1.2863e+03 0.82449 1.187
100.0 8.9199e+01 9.4643e+01 4.7642e+04 0.94247 1.059
largest possible shortfall from cubic law at 0.3 K: 1.62 %
free twist channel / tethered channel at 0.3 K: 224.2
stretch 1 %, transverse spring 4.0 N/m
transverse channel, no bending stiffness / longitudinal at 0.3 K: 0.0102
substrate density 2200 kg/m3, shear speed 3.7 km/s
substrate drag 1.428e-13 kg/s
heat leaked to substrate / heat passed on: 0.0468
period of contact potential 0.25 nm
at 0.3 K: rms motion 5.64 pm, tether softened by 1.00 %
at 100.0 K: rms motion 12.30 pm, tether softened by 4.67 %
cubic regime: heat peaks at hbar*w/(kB*T) = 3.830
wavelength there at 0.3 K: 696 nm
Checks in reduced units (k = m = hbar = kB = 1):
T 0.05, tether 1.0: evolved G 0.001649, Landauer G 0.001651
T 0.1, tether 0.4: evolved G 0.022763, Landauer G 0.022764
mass defect (doubled mass), T 0.01: G/G0 0.99980
verified
```
